**Mean lifetime and the fraction that survives it**

With a constant hazard $1/\tau$, the mean life is $\tau$ and a fraction $1-1/e$, or 63.2 percent, fails before it. The program follows one million simulated modules through monthly coin flips and asserts that their mean, median, failed fraction and lack of ageing agree with the formulas. For Weibull lives with shape $\beta$ and scale $\eta$, it asserts by quadrature the mean and the fraction failed at the mean, which falls from 75.7 to 45.5 percent as $\beta$ goes from 0.5 to 10. Simulated one-year trials with replacement test the mean and variance of the failure count, and a numerical likelihood search tests the estimate of $\tau$. Further assertions cover weakest-link area scaling, survival with added wear-out, and a gamma spread of hazards. The output shows that oxide wear-out expected to cause 0.029 failures in the trial can lower the true mean life from 100 to 42.3 years. The oxide parameters are rough typical values, and the field and temperature laws are assumptions that the program does not test.

## Program and output

```python
"""
Result under test: with a constant hazard 1/tau the mean life is tau, and a
fraction 1 - 1/e (63.2 percent) of the devices fails before that mean.
Symbols: tau = mean life for random failures (years); S(t) = surviving fraction;
beta, eta = Weibull shape and scale in S = exp(-(t/eta)**beta);
hazard = failure rate per surviving device.
Also tested: other Weibull shapes, the estimate of tau from a short trial,
weakest-link area scaling, added wear-out and a spread of hazards.
Oxide parameters are rough typical values; field and temperature laws are
empirical assumptions and are not tested here.
"""
import numpy as np
from scipy import constants, integrate, optimize, stats
from scipy.special import gamma, gammaln

rng = np.random.default_rng(12345)
year_s = constants.Julian_year
k_eV = constants.k / constants.e
tau = 100.0


def quad(func, low, high):
    return integrate.quad(func, low, high, limit=400)[0]


# --- Constant hazard: a population that faces one coin flip per month ---
population = 1_000_000
month = 1.0 / 12.0
alive = [population]
while alive[-1] > 0:
    alive.append(alive[-1] - rng.binomial(alive[-1], month / tau))
alive = np.array(alive)
deaths = alive[:-1] - alive[1:]
death_age = (np.arange(len(deaths)) + 0.5) * month
mc_mean = np.sum(deaths * death_age) / population
mc_failed = deaths[death_age < mc_mean].sum() / population
mc_median = np.argmax(alive <= population / 2) * month
late = death_age > mc_mean
mc_late_share = np.sum((deaths * death_age)[late]) / (population * mc_mean)
mc_new = 1 - alive[120] / alive[0]
mc_old = 1 - alive[720] / alive[600]

failed_at_mean = 1 - np.exp(-1)
median = tau * np.log(2)
late_share = 2 / np.e
fail_10 = 1 - np.exp(-10 / tau)
assert abs(mc_mean - tau) < 0.6
assert abs(mc_failed - failed_at_mean) < 0.004
assert abs(mc_median - median) < 0.7
assert abs(mc_late_share - late_share) < 0.006
assert abs(mc_new - fail_10) < 0.002
assert abs(mc_old - fail_10) < 0.003


# Early percentiles: integrate the density up to the predicted time
def percentile_time(p):
    return -tau * np.log(1 - p)


for p in (0.01, 0.10):
    area = quad(lambda t: np.exp(-t / tau) / tau, 0, percentile_time(p))
    assert abs(area - p) < 1e-9


# --- Weibull family: fraction failed at its own mean ---
def weibull_failed_at_mean(beta):
    return 1 - np.exp(-np.exp(beta * gammaln(1 + 1 / beta)))


shapes = [0.5, 1.0, 2.0, 2.5, 3.5, 5.0, 10.0]
direct = []
for beta in shapes:
    def density(t, b=beta):
        return b * t**(b - 1) * np.exp(-t**b)

    def moment(t, b=beta):
        return b * t**b * np.exp(-t**b)

    mean_direct = quad(moment, 0, 1) + quad(moment, 1, np.inf)
    assert abs(mean_direct - gamma(1 + 1 / beta)) < 1e-6
    direct.append(quad(density, 0, mean_direct))
    assert abs(direct[-1] - weibull_failed_at_mean(beta)) < 1e-6
assert np.all(np.diff(direct) < 0)
beta_half = optimize.brentq(lambda b: weibull_failed_at_mean(b) - 0.5, 2, 5)
steep_limit = 1 - np.exp(-np.exp(-np.euler_gamma))
assert abs(weibull_failed_at_mean(1e4) - steep_limit) < 1e-4
early_fraction, early_life = 0.10, 1.0
late_life = (tau - early_fraction * early_life) / (1 - early_fraction)

# --- Trial with replacement: 1000 places, one year ---
places, trial_years, failures = 1000, 1.0, 10
device_time = places * trial_years
estimate = device_time / failures
fit = optimize.minimize_scalar(
    lambda m: -stats.poisson.logpmf(failures, device_time / m),
    bounds=(10, 1000), method="bounded", options={"xatol": 1e-6})
assert abs(fit.x - estimate) < 0.01
clock = rng.exponential(tau, (2000, places))
counts = np.zeros(2000)
while np.any(clock < trial_years):
    hit = clock < trial_years
    counts += hit.sum(axis=1)
    clock[hit] += rng.exponential(tau, hit.sum())
expected_count = device_time / tau
assert abs(counts.mean() - expected_count) < 0.35
assert abs(counts.var() - expected_count) < 1.6
count_low = optimize.brentq(
    lambda m: stats.poisson.sf(failures - 1, m) - 0.025, 0.1, 10)
count_high = optimize.brentq(
    lambda m: stats.poisson.cdf(failures, m) - 0.025, 10, 40)
assert abs(count_low - stats.chi2.ppf(0.025, 2 * failures) / 2) < 1e-6
assert abs(count_high - stats.chi2.ppf(0.975, 2 * failures + 2) / 2) < 1e-6
mean_low, mean_high = device_time / count_high, device_time / count_low

# --- Oxide wear-out, rough typical parameters ---
thickness_nm, use_volt = 5.0, 2.5
stress_field, stress_T = 10.0, 398.0
stress_life_s = 1.0e4
test_area, chip_area = 1.0e-4, 0.1
beta_ox, field_slope, activation = 2.5, 3.0, 0.7
reciprocal_G, barrier = 350.0, 3.1
use_field = 10 * use_volt / thickness_nm      # 1 V/nm = 10 MV/cm
stress_volt = stress_field * thickness_nm / 10
area_ratio = chip_area / test_area
area_factor = area_ratio**(-1 / beta_ox)
weakest = np.array([rng.weibull(beta_ox, round(area_ratio)).min()
                    for _ in range(4000)])
assert abs(np.quantile(weakest, failed_at_mean) / area_factor - 1) < 0.04


def oxide_scale(field, temperature):
    thermal = activation / k_eV * (1 / temperature - 1 / stress_T)
    stress = field_slope * (stress_field - field)
    return stress_life_s * area_factor * np.exp(stress + thermal) / year_s


def survive(t, eta):
    return np.exp(-t / tau - (t / eta)**beta_ox)


def hazard(t, eta):
    return 1 / tau + beta_ox / eta * (t / eta)**(beta_ox - 1)


def mean_life(eta):
    cuts = [0, 50, 200, 800, 4000]
    return sum(quad(lambda t: survive(t, eta), a, b)
               for a, b in zip(cuts[:-1], cuts[1:]))


eta_hot = oxide_scale(use_field, 398.0)
eta_cool = oxide_scale(use_field, 358.0)
thin_field = 10 * use_volt / (thickness_nm - 0.1)
eta_thin = oxide_scale(thin_field, 398.0)
eta_recip = (stress_life_s * area_factor / year_s
             * np.exp(reciprocal_G * (1 / use_field - 1 / stress_field)))
steps = 200_000
dt = 100.0 / steps
ages = (np.arange(steps) + 0.5) * dt
for eta in (eta_hot, eta_cool):
    stepped = np.prod(1 - hazard(ages, eta) * dt)
    assert abs(stepped / survive(100.0, eta) - 1) < 1e-3
    cuts = [0, 50, 200, 800, 4000]
    from_density = sum(
        quad(lambda t: t * hazard(t, eta) * survive(t, eta), a, b)
        for a, b in zip(cuts[:-1], cuts[1:]))
    assert abs(from_density - mean_life(eta)) < 1e-4
trial_wear = places * (1 - np.exp(-(trial_years / eta_hot)**beta_ox))
old_fail = 1 - survive(60.0, eta_hot) / survive(50.0, eta_hot)
new_fail = 1 - survive(10.0, eta_hot)
assert old_fail > new_fail

# --- Unequal modules: gamma spread of constant hazards ---
spread_shape = 4.0
relative_spread = 1 / np.sqrt(spread_shape)
hazard_law = stats.gamma(spread_shape, scale=1 / (tau * spread_shape))


def mixed_survive(t):
    return (1 + t / (tau * spread_shape))**(-spread_shape)


mixed_mean = tau * spread_shape / (spread_shape - 1)
for t in (10.0, 100.0, 300.0):
    averaged = quad(lambda h: hazard_law.pdf(h) * np.exp(-h * t), 0, 0.2)
    assert abs(averaged - mixed_survive(t)) < 1e-7
assert abs(quad(mixed_survive, 0, np.inf) - mixed_mean) < 1e-4


def pct(x):
    return f"{100 * x:.1f} %"


print(f"Mean life tau, constant hazard: {tau:.0f} years")
print(f"Hazard: {1e9 * 3600 / (tau * year_s):.0f} failures per 1e9 device hours")
print("Failed before the mean:", pct(failed_at_mean))
print(f"Coin-flip population: {population} modules")
print(f"Coin-flip mean: {mc_mean:.1f} years; median: {mc_median:.1f} years")
print("Coin-flip fraction failed before its mean:", pct(mc_failed))
print(f"Median life, formula: {median:.1f} years")
for t in (1, 10, 50, 100, 200):
    print(f"Failed by {t} years, of 1000: {1000 * (1 - np.exp(-t / tau)):.0f}")
print(f"Time to 1 % failed: {percentile_time(0.01):.2f} years")
print(f"Time to 10 % failed: {percentile_time(0.10):.1f} years")
print("Share of mean from lives beyond the mean:", pct(late_share))
print("Fail in next 10 years, any age, formula:", pct(fail_10))
print("Same, coin flips, age 0 and 50:", pct(mc_new), "and", pct(mc_old))
for beta, value in zip(shapes, direct):
    print(f"Weibull shape {beta:.1f}, failed before mean: {pct(value)}")
print(f"Shape with half failed at mean: {beta_half:.3f}")
print("Limit for very large shape:", pct(steep_limit))
print(f"Two groups: {pct(early_fraction)} live {early_life:.0f} year,"
      f" rest {late_life:.1f} years")
print(f"Trial: {places} places, {trial_years:.0f} year, {failures} failures")
print(f"Estimated mean life: {estimate:.0f} years")
print(f"95 % limits on mean life: {mean_low:.0f} to {mean_high:.0f} years")
print(f"Oxide: {thickness_nm:.1f} nm; shape {beta_ox:.1f}")
print(f"Use: {use_volt:.1f} V, {use_field:.1f} MV/cm, 398 K")
print(f"Stress: {stress_volt:.1f} V, {stress_field:.1f} MV/cm, {stress_T:.0f} K")
print(f"Stress scale life, test capacitor: {stress_life_s:.0f} s")
print(f"Areas, test and chip: {test_area:.4f} and {chip_area:.1f} cm2")
print(f"Area factor on life: {area_factor:.4f}")
print(f"Field slope: {field_slope:.1f} cm/MV; activation: {activation:.1f} eV")
print(f"Oxide scale life at use, 398 K: {eta_hot:.1f} years")
print(f"Wear-out failures expected in trial: {trial_wear:.3f}")
print("With wear-out, failed by 10 years:", pct(new_fail))
print("With wear-out, failed by 100 years:", pct(1 - survive(100., eta_hot)))
print(f"With wear-out, true mean life: {mean_life(eta_hot):.1f} years")
print("With wear-out, age 50, fail in next 10 years:", pct(old_fail))
print(f"At 358 K: oxide scale {eta_cool:.0f} years,"
      f" mean {mean_life(eta_cool):.1f} years")
print("At 358 K, failed by 100 years:", pct(1 - survive(100., eta_cool)))
print(f"Oxide 0.1 nm thinner, 398 K: scale {eta_thin:.1f} years")
print(f"Reciprocal-field law, G = {reciprocal_G:.0f} MV/cm:"
      f" scale {eta_recip:.1e} years")
print(f"Barrier {barrier:.1f} eV; exit distance at use"
      f" {10 * barrier / use_field:.1f} nm,"
      f" at stress {10 * barrier / stress_field:.1f} nm")
print(f"Hazard spread {pct(relative_spread)}: mean life {mixed_mean:.1f} years")
print("Hazard spread, failed by 100 years:", pct(1 - mixed_survive(100.)))
print("Hazard spread, failed before own mean:",
      pct(1 - mixed_survive(mixed_mean)))
print("PASS")
```

Printed output:

```
Mean life tau, constant hazard: 100 years
Hazard: 1141 failures per 1e9 device hours
Failed before the mean: 63.2 %
Coin-flip population: 1000000 modules
Coin-flip mean: 99.9 years; median: 69.4 years
Coin-flip fraction failed before its mean: 63.2 %
Median life, formula: 69.3 years
Failed by 1 years, of 1000: 10
Failed by 10 years, of 1000: 95
Failed by 50 years, of 1000: 393
Failed by 100 years, of 1000: 632
Failed by 200 years, of 1000: 865
Time to 1 % failed: 1.01 years
Time to 10 % failed: 10.5 years
Share of mean from lives beyond the mean: 73.6 %
Fail in next 10 years, any age, formula: 9.5 %
Same, coin flips, age 0 and 50: 9.5 % and 9.5 %
Weibull shape 0.5, failed before mean: 75.7 %
Weibull shape 1.0, failed before mean: 63.2 %
Weibull shape 2.0, failed before mean: 54.4 %
Weibull shape 2.5, failed before mean: 52.4 %
Weibull shape 3.5, failed before mean: 49.9 %
Weibull shape 5.0, failed before mean: 47.9 %
Weibull shape 10.0, failed before mean: 45.5 %
Shape with half failed at mean: 3.440
Limit for very large shape: 43.0 %
Two groups: 10.0 % live 1 year, rest 111.0 years
Trial: 1000 places, 1 year, 10 failures
Estimated mean life: 100 years
95 % limits on mean life: 54 to 209 years
Oxide: 5.0 nm; shape 2.5
Use: 2.5 V, 5.0 MV/cm, 398 K
Stress: 5.0 V, 10.0 MV/cm, 398 K
Stress scale life, test capacitor: 10000 s
Areas, test and chip: 0.0001 and 0.1 cm2
Area factor on life: 0.0631
Field slope: 3.0 cm/MV; activation: 0.7 eV
Oxide scale life at use, 398 K: 65.4 years
Wear-out failures expected in trial: 0.029
With wear-out, failed by 10 years: 10.3 %
With wear-out, failed by 100 years: 98.0 %
With wear-out, true mean life: 42.3 years
With wear-out, age 50, fail in next 10 years: 32.7 %
At 358 K: oxide scale 639 years, mean 97.2 years
At 358 K, failed by 100 years: 63.6 %
Oxide 0.1 nm thinner, 398 K: scale 48.1 years
Reciprocal-field law, G = 350 MV/cm: scale 3.2e+10 years
Barrier 3.1 eV; exit distance at use 6.2 nm, at stress 3.1 nm
Hazard spread 50.0 %: mean life 133.3 years
Hazard spread, failed by 100 years: 59.0 %
Hazard spread, failed before own mean: 68.4 %
PASS
```
